# Hydrogen in a Sealed Metal Bar with a Temperature Gradient: test program

```python
# Result under test: dilute hydrogen in a sealed metal bar with a fixed
# temperature profile T(x) and constant heat of transport Q settles to
#     c(x) = A exp(Q / (R T(x))),  with zero flux everywhere.
# c: hydrogen atoms per metal atom; A: set by the hydrogen content;
# Flux law: J = -D [dc/dx + c Q/(R T^2) dT/dx]; D: diffusion coefficient.
# x = 0 is the hot end, x = LENGTH the cold end. SI units inside.
# The material parameters are rough typical values for H in niobium.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expi

R = const.R
EV = const.e * const.N_A              # J/mol for 1 eV per atom
LENGTH, DIAMETER = 0.020, 0.005       # m
T_HOT, T_COLD = 500.0, 300.0          # K
SPAN = T_HOT - T_COLD
Q = 12.0e3                            # J/mol
C_MEAN = 1.0e-3                       # H/Nb
D0, E_DIFF = 5.0e-8, 0.106            # m^2/s, eV


def diffusivity(T):
    return D0 * np.exp(-E_DIFF * EV / (R * T))


def constant_diffusivity(T):
    return 2.0e-9 + 0.0 * T


def temperature(x, slope=0.0):
    """Steady conduction, conductivity proportional to 1+slope*(T-T_COLD)."""
    heat = (1 - x / LENGTH) * (SPAN + slope * SPAN**2 / 2)
    return T_COLD + 2 * heat / (1 + np.sqrt(1 + 2 * slope * heat))


def amplitude(q, slope=0.0):
    """A from hydrogen conservation, by quadrature over temperature."""
    def weight(T):
        return 1 + slope * (T - T_COLD)
    top = quad(weight, T_COLD, T_HOT)[0]
    bottom = quad(lambda T: weight(T) * np.exp(q / (R * T)),
                  T_COLD, T_HOT)[0]
    return C_MEAN * top / bottom


def amplitude_closed(q):
    """A for a linear temperature profile, with the exponential integral."""
    a = q / R
    def primitive(T):
        return T * np.exp(a / T) - a * expi(a / T)
    return C_MEAN * SPAN / (primitive(T_HOT) - primitive(T_COLD))


def transport(n, q=Q, slope=0.0, D=diffusivity):
    """Finite volumes: dc/dt = rate @ c and inner-face flux = flux @ c."""
    dx = LENGTH / n
    T = temperature((np.arange(n) + 0.5) * dx, slope)
    T_face = temperature(np.arange(1, n) * dx, slope)
    drift = q / (R * T_face**2) * np.diff(T) / dx
    flux = np.zeros((n - 1, n))
    i = np.arange(n - 1)
    flux[i, i] = -D(T_face) * (-1 / dx + drift / 2)
    flux[i, i + 1] = -D(T_face) * (1 / dx + drift / 2)
    rate = np.zeros((n, n))
    rate[:-1] -= flux / dx
    rate[1:] += flux / dx
    return rate, flux, T


def slowest_time(rate):
    values = np.sort(np.linalg.eigvals(rate).real)
    return -1 / values[-2]


def settled(n, start=None, **options):
    """Evolve for 30 relaxation times; return c, face flux, T."""
    rate, flux, T = transport(n, **options)
    if start is None:
        start = np.full(n, C_MEAN)
    c = expm(rate * 30 * slowest_time(rate)) @ start
    return c, flux @ c, T


def error(c, T, q=Q, slope=0.0):
    return np.max(np.abs(c / (amplitude(q, slope) * np.exp(q / (R * T))) - 1))


# Amplitude: closed form against quadrature, both signs of Q
for q in (Q, -Q):
    assert abs(amplitude_closed(q) / amplitude(q) - 1) < 1e-9

# Profile from time evolution; second-order grid error must fall fourfold
errors = []
for n in (50, 100, 200):
    c, J, T = settled(n)
    errors.append(error(c, T))
assert errors[-1] < 5e-4
assert 3.3 < errors[0] / errors[1] < 4.7
assert 3.3 < errors[1] / errors[2] < 4.7
rate, flux, _ = transport(200)
J_start = flux @ np.full(200, C_MEAN)
assert np.all(J_start > 0)            # positive Q drives H to the cold end
flux_left = np.max(np.abs(J)) / np.max(np.abs(J_start))
assert flux_left < 1e-6
assert abs(c.mean() / C_MEAN - 1) < 1e-7

# Same end state from another start or another D; the formula also holds
# for another temperature shape and for reversed Q
start = np.zeros(200)
start[:20] = 10 * C_MEAN
c_other, _, _ = settled(200, start=start)
assert np.max(np.abs(c_other / c - 1)) < 1e-6
c_flat, _, T_flat = settled(200, D=constant_diffusivity)
assert error(c_flat, T_flat) < 5e-4
c_bent, _, T_bent = settled(200, slope=4e-3)
assert np.max(np.abs(T_bent - T)) > 10
assert error(c_bent, T_bent, slope=4e-3) < 5e-4
c_neg, _, T_neg = settled(200, q=-Q)
assert error(c_neg, T_neg, q=-Q) < 5e-4 and c_neg[0] > c_neg[-1]

# Worked example
A = amplitude_closed(Q)
def profile(T):
    return A * np.exp(Q / (R * T))
c_hot, c_cold = profile(T_HOT), profile(T_COLD)
ratio = c_cold / c_hot
T_cross = Q / (R * np.log(C_MEAN / A))
x_cross = LENGTH * (T_HOT - T_cross) / SPAN
tau = slowest_time(rate)
T_MID = (T_HOT + T_COLD) / 2
tau_simple = LENGTH**2 / (np.pi**2 * diffusivity(T_MID))
rise = []
for m in (1, 5):
    now = expm(rate * m * tau) @ np.full(200, C_MEAN)
    rise.append((now[-1] - C_MEAN) / (c[-1] - C_MEAN))

# Neglected: H-H attraction and site blocking, mean-field model
# mu = RT ln(c/(r-c)) - u c, fitted to a rough critical point;
# Q is assumed to stay independent of c
T_CRIT, C_CRIT = 440.0, 0.3
r_max = 2 * C_CRIT
u_attr = 4 * R * T_CRIT / r_max


def nonideal_ends(mean):
    def run(hot):
        def slope(T, y):
            conc = np.exp(y[0])
            factor = 1 + conc / (r_max - conc) - u_attr * conc / (R * T)
            return [-Q / (R * T**2) / factor, conc / mean]
        s = solve_ivp(slope, (T_HOT, T_COLD), [np.log(hot), 0.0],
                      rtol=1e-9, atol=1e-11)
        return np.exp(s.y[0, -1]), -s.y[1, -1] / SPAN
    guess = c_hot * mean / C_MEAN
    hot = brentq(lambda h: run(h)[1] - 1, 0.7 * guess, 1.3 * guess,
                 xtol=1e-13 * guess, rtol=1e-10)
    return hot, run(hot)[0]


hot_tiny, cold_tiny = nonideal_ends(1e-7)
assert abs(cold_tiny / hot_tiny / ratio - 1) < 1e-4   # dilute limit
hot_non, cold_non = nonideal_ends(C_MEAN)

# Neglected: oxygen traps, one H per O, in local equilibrium;
# free H is held at the profile above, so trapped H adds to the mean content
OXYGEN, BINDING, PLACES, SITES = 1e-3, 0.10, 10, 6
def trapped_over_free(T):
    load = PLACES * profile(T) / SITES * np.exp(BINDING * EV / (R * T))
    return OXYGEN * load / (1 + load) / profile(T)
trap_cold, trap_hot = trapped_over_free(T_COLD), trapped_over_free(T_HOT)

# Neglected: error and drift of Q, conductivity, expansion, leakage
inverse_gap = 1 / T_COLD - 1 / T_HOT
ratio_high_q = np.exp(1.1 * Q / R * inverse_gap)
ratio_drift = np.exp(quad(lambda T: (Q + R * (T - T_MID)) / (R * T**2),
                          T_COLD, T_HOT)[0])
K_SLOPE = 4e-4
bent_change = amplitude(Q, K_SLOPE) / A - 1
EXPANSION = 7e-6
volume_change = 3 * EXPANSION * SPAN
SOLVUS = 0.04
assert c_cold < SOLVUS
k_leak = 0.01 * DIAMETER / (4 * 5 * tau)
H_SOLUTION = -35e3
ratio_gas = np.exp(-H_SOLUTION / R * inverse_gap)

print("INPUTS (material values rough, H in niobium)")
print(f"length, diameter: {LENGTH*1e3:.0f}, {DIAMETER*1e3:.0f} mm")
print(f"hot end, cold end: {T_HOT:.0f}, {T_COLD:.0f} K")
print(f"Q: {Q/1e3:.1f} kJ/mol = {Q/EV:.3f} eV per atom")
print(f"mean content: {C_MEAN:.4f} H/Nb")
print(f"D prefactor: {D0*1e4:.1e} cm2/s, activation {E_DIFF:.3f} eV")
print("RESULTS")
print(f"Q/R: {Q/R:.1f} K")
print(f"1/Tcold - 1/Thot: {inverse_gap:.4e} 1/K")
print(f"exponent of end ratio: {Q/R*inverse_gap:.4f}")
print(f"amplitude A: {A:.4e} H/Nb")
for T_show in (500.0, 450.0, 400.0, 350.0, 300.0):
    x_show = LENGTH * (T_HOT - T_show) / SPAN
    print(f"x {x_show*1e3:4.1f} mm, T {T_show:.0f} K: "
          f"c = {profile(T_show):.3e} H/Nb")
print(f"ratio cold/hot: {ratio:.3f}")
print(f"c equals mean at: {T_cross:.1f} K, x = {x_cross*1e3:.2f} mm")
print(f"D at hot, cold end: {diffusivity(T_HOT)*1e4:.2e}, "
      f"{diffusivity(T_COLD)*1e4:.2e} cm2/s")
print(f"slowest relaxation time: {tau/3600:.2f} h")
print(f"L^2/(pi^2 D) at {T_MID:.0f} K: {tau_simple/3600:.2f} h")
print(f"coldest-cell rise done after 1, 5 times: {100*rise[0]:.1f}, "
      f"{100*rise[1]:.1f} %")
print("TIME EVOLUTION AGAINST FORMULA")
print("largest relative error, 50/100/200 cells: "
      + ", ".join(f"{e:.1e}" for e in errors))
print(f"largest final flux / largest initial flux: {flux_left:.1e}")
print(f"Q reversed, ratio cold/hot: {np.exp(-Q/R*inverse_gap):.3f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"critical point used: {T_CRIT:.0f} K, {C_CRIT:.1f} H/Nb")
print(f"attraction u: {u_attr/1e3:.1f} kJ/mol per unit H/Nb")
print(f"interaction+blocking, ratio: {cold_non/hot_non:.3f} "
      f"({100*(cold_non/hot_non/ratio-1):+.1f} %)")
print(f"traps: O/Nb {OXYGEN:.0e}, binding {BINDING:.2f} eV, "
      f"{PLACES} places per O")
print(f"tetrahedral sites per Nb: {SITES}")
print(f"trapped/free, cold and hot: {100*trap_cold:.1f}, "
      f"{100*trap_hot:.1f} %")
print(f"total-H ratio change by traps: "
      f"{100*((1+trap_cold)/(1+trap_hot)-1):+.1f} %")
print(f"Q 10 % higher, ratio: {ratio_high_q:.3f} "
      f"({100*(ratio_high_q/ratio-1):+.1f} %)")
print(f"Q drifting by R per K about {T_MID:.0f} K, ratio: "
      f"{100*(ratio_drift/ratio-1):+.1f} %")
print(f"conductivity {100*K_SLOPE*SPAN:.0f} % higher at hot end, "
      f"A: {100*bent_change:+.2f} %")
print(f"volume expansion over the span: {100*volume_change:.2f} %")
print(f"hydride limit at cold end: {SOLVUS:.2f} H/Nb, "
      f"{SOLVUS/c_cold:.0f} times c")
print(f"side leak coefficient for 1 % loss in 5 times: {k_leak*1e9:.2f} nm/s")
print(f"heat of solution: {H_SOLUTION/1e3:.0f} kJ/mol H")
print(f"unsealed, common H2 gas, ratio cold/hot: {ratio_gas:.0f}")
print("all good")
```

Output:

```
INPUTS (material values rough, H in niobium)
length, diameter: 20, 5 mm
hot end, cold end: 500, 300 K
Q: 12.0 kJ/mol = 0.124 eV per atom
mean content: 0.0010 H/Nb
D prefactor: 5.0e-04 cm2/s, activation 0.106 eV
RESULTS
Q/R: 1443.3 K
1/Tcold - 1/Thot: 1.3333e-03 1/K
exponent of end ratio: 1.9244
amplitude A: 2.1482e-05 H/Nb
x  0.0 mm, T 500 K: c = 3.852e-04 H/Nb
x  5.0 mm, T 450 K: c = 5.308e-04 H/Nb
x 10.0 mm, T 400 K: c = 7.926e-04 H/Nb
x 15.0 mm, T 350 K: c = 1.327e-03 H/Nb
x 20.0 mm, T 300 K: c = 2.639e-03 H/Nb
ratio cold/hot: 6.851
c equals mean at: 375.8 K, x = 12.42 mm
D at hot, cold end: 4.27e-05, 8.28e-06 cm2/s
slowest relaxation time: 5.40 h
L^2/(pi^2 D) at 400 K: 4.88 h
coldest-cell rise done after 1, 5 times: 63.8, 99.3 %
TIME EVOLUTION AGAINST FORMULA
largest relative error, 50/100/200 cells: 2.7e-04, 6.9e-05, 1.7e-05
largest final flux / largest initial flux: 7.4e-13
Q reversed, ratio cold/hot: 0.146
NEGLECTED EFFECTS (rough inputs)
critical point used: 440 K, 0.3 H/Nb
attraction u: 24.4 kJ/mol per unit H/Nb
interaction+blocking, ratio: 6.957 (+1.6 %)
traps: O/Nb 1e-03, binding 0.10 eV, 10 places per O
tetrahedral sites per Nb: 6
trapped/free, cold and hot: 6.6, 1.7 %
total-H ratio change by traps: +4.8 %
Q 10 % higher, ratio: 8.304 (+21.2 %)
Q drifting by R per K about 400 K, ratio: -2.2 %
conductivity 8 % higher at hot end, A: +1.22 %
volume expansion over the span: 0.42 %
hydride limit at cold end: 0.04 H/Nb, 15 times c
side leak coefficient for 1 % loss in 5 times: 0.13 nm/s
heat of solution: -35 kJ/mol H
unsealed, common H2 gas, ratio cold/hot: 274
all good
```
